# Dipole diabatization of LiF: the Mulliken-Hush coupling and the ionic-covalent crossing: a numerical check

```python
"""
Result under test: for two adiabatic states with energies E1 < E2 and axial
dipole matrix mu, the states that diagonalize mu have the coupling
    |H_ab| = |mu12| (E2-E1) / sqrt((mu11-mu22)^2 + 4 mu12^2)
(generalized Mulliken-Hush). For LiF they are the ionic and covalent states,
which cross near R = 1/(IP(Li)-EA(F)) in atomic units.
R: Li-F distance; IP: ionization potential; EA: electron affinity;
mu: dipole projected on the direction from F to Li.
Internal units are atomic units; printed energies are in eV.
The molecule is treated by CASSCF(2,2), equal weights on two singlets.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import block_diag
from scipy.optimize import brentq
from pyscf import ao2mo, cc, fci, gto, mcscf, scf, symm

EV = physical_constants["Hartree energy in eV"][0]
ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
BASIS = {"F": "aug-cc-pvdz", "Li": "cc-pvdz"}
N_CORE = 5

# Singlets of two electrons in two orbitals: symmetric spatial functions.
CSF = np.zeros((3, 2, 2))
CSF[0, 0, 0] = 1.0
CSF[1, 0, 1] = CSF[1, 1, 0] = np.sqrt(0.5)
CSF[2, 1, 1] = 1.0


def singlet_hamiltonian(h, g):
    """Matrix of h(1)+h(2)+1/r12; g[i,k,j,l] = (ik|jl)."""
    one = 2 * np.einsum("aij,ik,bkj->ab", CSF, h, CSF)
    two = np.einsum("aij,ikjl,bkl->ab", CSF, g, CSF)
    return one + two


class AverageOfTwoSinglets:
    """Active-space solver whose energy and densities are two-state means."""

    def kernel(self, h1, h2, norb, nelec, ci0=None, ecore=0, **kwargs):
        g = ao2mo.restore(1, np.asarray(h2), 2)
        energies, vectors = np.linalg.eigh(singlet_hamiltonian(h1, g))
        states = np.einsum("ak,aij->kij", vectors[:, :2], CSF)
        return ecore + energies[:2].mean(), states

    def make_rdm1(self, states, norb, nelec, **kwargs):
        return sum(c @ c.T for c in states)

    def make_rdm12(self, states, norb, nelec, **kwargs):
        dm2 = sum(np.einsum("pr,qs->pqrs", c, c) for c in states)
        return self.make_rdm1(states, norb, nelec), dm2


def atom(symbol, charge, spin, method):
    mol = gto.M(atom=symbol, charge=charge, spin=spin, basis=BASIS, verbose=0)
    mf = method(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    return mf


def ccsd_t_energy(mf):
    solver = cc.UCCSD(mf, frozen=1)
    solver.kernel()
    assert solver.converged
    return solver.e_tot + solver.ccsd_t()


li = atom("Li", 0, 1, scf.ROHF)
li_cation = atom("Li", 1, 0, scf.RHF)
f = atom("F", 0, 1, scf.ROHF)
f_anion = atom("F", -1, 0, scf.RHF)
ip = li_cation.e_tot - li.e_tot
ea_scf = f.e_tot - f_anion.e_tot
ea_cc = (ccsd_t_energy(atom("F", 0, 1, scf.UHF))
         - ccsd_t_energy(atom("F", -1, 0, scf.UHF)))
ion_density = block_diag(f_anion.make_rdm1(), li_cation.make_rdm1())
ion_energy = f_anion.e_tot + li_cation.e_tot

cache = {}


def lif(R):
    """Two-state CASSCF, dipole diabatization and independent checks."""
    R = float(R)
    if R in cache:
        return cache[R]
    mol = gto.M(atom=[["F", (0, 0, -R / 2)], ["Li", (0, 0, R / 2)]],
                unit="Bohr", basis=BASIS, symmetry="C2v", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel(dm0=ion_density)
    assert mf.converged
    # Active orbitals: highest occupied and lowest empty of A1 symmetry.
    orbitals = np.asarray(mf.mo_coeff)
    irreps = np.asarray(symm.label_orb_symm(mol, mol.irrep_id,
                                            mol.symm_orb, orbitals))
    occupied = np.where(mf.mo_occ > 0)[0]
    empty = np.where(mf.mo_occ == 0)[0]
    donor = max((i for i in occupied if irreps[i] == 0),
                key=lambda i: mf.mo_energy[i])
    acceptor = min((i for i in empty if irreps[i] == 0),
                   key=lambda i: mf.mo_energy[i])
    order = ([i for i in occupied if i != donor] + [donor, acceptor]
             + [i for i in empty if i != acceptor])
    mc = mcscf.CASSCF(mf, 2, 2)
    mc.fcisolver = AverageOfTwoSinglets()
    mc.canonicalization = False
    mc.conv_tol = 1e-9
    mc.max_cycle_macro = 100
    mc.kernel(orbitals[:, order])
    assert mc.converged

    # Rebuild the active-space Hamiltonian from the final orbitals.
    final = np.asarray(mc.mo_coeff)
    core, active = final[:, :N_CORE], final[:, N_CORE:N_CORE + 2]
    core_density = 2 * core @ core.T
    coulomb, exchange = mf.get_jk(mol, core_density)
    mean_field = np.asarray(coulomb) - 0.5 * np.asarray(exchange)
    hcore = mf.get_hcore()
    h = active.T @ (hcore + mean_field) @ active
    g = ao2mo.restore(1, ao2mo.kernel(mol, active), 2)
    core_energy = (mol.energy_nuc()
                   + np.sum(core_density * (hcore + 0.5 * mean_field)))
    energies, vectors = np.linalg.eigh(singlet_hamiltonian(h, g))
    assert abs(core_energy + energies[:2].mean() - mc.e_tot) < 1e-7
    # A determinant Hamiltonian from the library must contain these singlets.
    determinant_matrix = fci.direct_spin1.pspace(h, g, 2, (1, 1))[1]
    determinant_levels = np.linalg.eigvalsh(determinant_matrix)
    for energy in energies:
        assert np.min(abs(determinant_levels - energy)) < 1e-8

    # Dipole matrix with the F nucleus as origin.
    xyz = mol.atom_coords()
    axis = (xyz[1] - xyz[0]) / R
    with mol.with_common_orig(xyz[0]):
        x_ao = np.einsum("d,dij->ij", axis, mol.intor("int1e_r"))
    x = active.T @ x_ao @ active
    states = np.einsum("ak,aij->kij", vectors[:, :2], CSF)
    constant = mol.atom_charge(1) * R - np.sum(core_density * x_ao)
    mu = constant * np.eye(2) - 2 * np.einsum("aij,ik,bkj->ab",
                                              states, x, states)
    # Library dipoles use another origin; a neutral molecule must not care.
    for k in range(2):
        density = core_density + 2 * active @ states[k] @ states[k].T @ active.T
        vector = scf.hf.dip_moment(mol, density, unit="AU", verbose=0)
        assert abs(np.dot(vector, axis) - mu[k, k]) < 1e-5

    # Definition: diagonalize mu, then rotate the energy matrix.
    mu_diabatic, rotation = np.linalg.eigh(mu)
    h_diabatic = rotation.T @ np.diag(energies[:2]) @ rotation
    coupling = abs(h_diabatic[0, 1])
    difference = h_diabatic[1, 1] - h_diabatic[0, 0]  # ionic minus covalent
    # Derived formulas.
    gap = energies[1] - energies[0]
    delta_mu = np.hypot(mu[0, 0] - mu[1, 1], 2 * mu[0, 1])
    assert abs(coupling - abs(mu[0, 1]) * gap / delta_mu) < 1e-9
    assert abs(difference + gap * (mu[0, 0] - mu[1, 1]) / delta_mu) < 1e-9

    # Independent road: configurations built from localized orbitals.
    local = np.linalg.eigh(x)[1]  # first column near F, second near Li
    h_local = local.T @ h @ local
    g_local = np.einsum("ijkl,ia,jb,kc,ld->abcd", g, local, local, local, local)
    csf_coupling = abs(singlet_hamiltonian(h_local, g_local)[0, 1])
    ionic = np.einsum("k,kij->ij", rotation[:, 1], states)
    ionic_weight = (local.T @ ionic @ local)[0, 0] ** 2
    cache[R] = dict(gap=gap, mu=mu, coupling=coupling, difference=difference,
                    delta_mu=mu_diabatic[1] - mu_diabatic[0],
                    csf_coupling=csf_coupling, ionic_weight=ionic_weight,
                    rhf=mf.e_tot)
    return cache[R]


distances = [5.0, 6.0, 7.0, 8.0, 10.0, 14.0]
scan = [lif(R) for R in distances]
for point in scan:
    # The third configuration makes this agreement close but not exact.
    assert abs(point["csf_coupling"] / point["coupling"] - 1) < 0.10
    assert point["ionic_weight"] > 0.95
assert scan[0]["mu"][0, 0] > scan[0]["mu"][1, 1]
assert scan[-1]["mu"][0, 0] < scan[-1]["mu"][1, 1]

# Coulomb law; the margins allow for polarization and residual overlap.
coulomb_residual = {}
for R in (10.0, 14.0):
    coulomb_residual[R] = lif(R)["rhf"] - ion_energy + 1 / R
    assert abs(coulomb_residual[R]) < 0.03 / R
    assert abs(lif(R)["delta_mu"] / R - 1) < 0.10
rise = lif(14.0)["difference"] - lif(10.0)["difference"]
coulomb_rise = 1 / 10.0 - 1 / 14.0
assert abs(rise / coulomb_rise - 1) < 0.10

# Locate the crossing of the two diabatic energies.
bracket = next((a, b) for a, b in zip(distances[:-1], distances[1:])
               if lif(a)["difference"] * lif(b)["difference"] < 0)
R_cross = brentq(lambda R: lif(R)["difference"], *bracket, xtol=1e-4)
crossing = lif(R_cross)
assert abs(crossing["difference"]) < 1e-4
assert abs(crossing["gap"] / (2 * crossing["coupling"]) - 1) < 1e-3
assert abs(crossing["mu"][0, 0] - crossing["mu"][1, 1]) < 0.02

# At the crossing the gap changes only through the coupling.
step = 0.1
left, right = lif(R_cross - step), lif(R_cross + step)
gap_slope = (right["gap"] - left["gap"]) / (2 * step)
coupling_slope = (right["coupling"] - left["coupling"]) / (2 * step)
assert gap_slope < 0 and coupling_slope < 0
assert abs(gap_slope / (2 * coupling_slope) - 1) < 0.05

# Crossing estimates from atomic energies.
R_scf = 1 / (ip - ea_scf)
R_cc = 1 / (ip - ea_cc)
R_cc_shifted = 1 / (ip - ea_cc - 0.1 / EV)
assert abs(R_scf / R_cross - 1) < 0.20  # leading long-range estimate only
assert ea_cc - ea_scf > 0.04 and R_cc > R_cross
far = lif(R_cc)
assert far["coupling"] < crossing["coupling"]

print("LiF, CASSCF(2,2), two singlets with equal weights")
print("basis: F", BASIS["F"], "; Li", BASIS["Li"])
print("Columns: R/bohr, E2-E1/eV, mu11, mu22, |mu12| (e bohr),")
print("         |H_ab|/eV, H_ion-H_cov/eV")
for R, p in zip(distances, scan):
    print(f"{R:5.1f} {p['gap']*EV:7.3f} {p['mu'][0,0]:7.3f} "
          f"{p['mu'][1,1]:7.3f} {abs(p['mu'][0,1]):7.3f} "
          f"{p['coupling']*EV:8.4f} {p['difference']*EV:8.3f}")
print("Diabatic crossing")
print(f"distance: {R_cross:.3f} bohr = {R_cross*ANGSTROM:.3f} angstrom")
print(f"adiabatic gap: {crossing['gap']*EV:.4f} eV")
print(f"mu11: {crossing['mu'][0,0]:.3f} e bohr")
print(f"mu22: {crossing['mu'][1,1]:.3f} e bohr")
print(f"|mu12|: {abs(crossing['mu'][0,1]):.4f} e bohr")
print(f"diabatic dipole difference: {crossing['delta_mu']:.4f} e bohr")
print(f"|H_ab|, dipole diabats: {crossing['coupling']*EV:.4f} eV"
      f" = {crossing['coupling']*1000:.3f} millihartree")
print(f"|H_ab|, localized configurations: {crossing['csf_coupling']*EV:.4f} eV")
print(f"F-pair weight in ionic diabat: {crossing['ionic_weight']:.5f}")
print(f"slope of gap: {gap_slope*EV:.4f} eV/bohr")
print(f"twice slope of |H_ab|: {2*coupling_slope*EV:.4f} eV/bohr")
print("Coulomb-law checks")
for R, residual in coulomb_residual.items():
    print(f"RHF ionic energy - ions + 1/R at {R:.0f} bohr: {residual*EV:.4f} eV")
print(f"rise of H_ion-H_cov, 10 to 14 bohr: {rise*EV:.4f} eV")
print(f"pure Coulomb rise, 10 to 14 bohr: {coulomb_rise*EV:.4f} eV")
print("Atomic estimate")
print(f"Coulomb constant e^2/(4 pi eps0): {EV:.4f} eV bohr")
print(f"IP(Li), SCF: {ip*EV:.3f} eV")
print(f"EA(F), SCF: {ea_scf*EV:.3f} eV")
print(f"IP-EA, SCF: {(ip-ea_scf)*EV:.3f} eV")
print(f"crossing estimate, SCF: {R_scf:.3f} bohr = {R_scf*ANGSTROM:.3f} angstrom")
print(f"SCF estimate / CASSCF crossing: {R_scf/R_cross:.3f}")
print(f"EA(F), frozen-core CCSD(T): {ea_cc*EV:.3f} eV")
print(f"IP-EA with CCSD(T) EA: {(ip-ea_cc)*EV:.3f} eV")
print(f"crossing estimate, CCSD(T) EA: {R_cc:.3f} bohr"
      f" = {R_cc*ANGSTROM:.3f} angstrom")
print(f"same estimate with EA larger by 0.1 eV: {R_cc_shifted:.3f} bohr")
print(f"CASSCF |H_ab| at CCSD(T)-EA estimate: {far['coupling']*EV:.5f} eV")
print("done: every assertion held")
```

It prints:

```
LiF, CASSCF(2,2), two singlets with equal weights
basis: F aug-cc-pvdz ; Li cc-pvdz
Columns: R/bohr, E2-E1/eV, mu11, mu22, |mu12| (e bohr),
         |H_ab|/eV, H_ion-H_cov/eV
  5.0   2.602   4.281  -0.521   1.693   0.7498   -2.126
  6.0   1.638   4.620   0.626   2.586   0.6480   -1.001
  7.0   0.995   4.136   2.463   3.537   0.4843   -0.229
  8.0   0.730   2.173   5.624   3.671   0.3305    0.311
 10.0   1.059   0.134   9.808   1.268   0.1343    1.024
 14.0   1.815  -0.000  13.984   0.134   0.0174    1.814
Diabatic crossing
distance: 7.385 bohr = 3.908 angstrom
adiabatic gap: 0.8428 eV
mu11: 3.538 e bohr
mu22: 3.538 e bohr
|mu12|: 3.7911 e bohr
diabatic dipole difference: 7.5822 e bohr
|H_ab|, dipole diabats: 0.4214 eV = 15.487 millihartree
|H_ab|, localized configurations: 0.4214 eV
F-pair weight in ionic diabat: 1.00000
slope of gap: -0.3167 eV/bohr
twice slope of |H_ab|: -0.3167 eV/bohr
Coulomb-law checks
RHF ionic energy - ions + 1/R at 10 bohr: -0.0124 eV
RHF ionic energy - ions + 1/R at 14 bohr: -0.0025 eV
rise of H_ion-H_cov, 10 to 14 bohr: 0.7901 eV
pure Coulomb rise, 10 to 14 bohr: 0.7775 eV
Atomic estimate
Coulomb constant e^2/(4 pi eps0): 27.2114 eV bohr
IP(Li), SCF: 5.342 eV
EA(F), SCF: 1.394 eV
IP-EA, SCF: 3.948 eV
crossing estimate, SCF: 6.892 bohr = 3.647 angstrom
SCF estimate / CASSCF crossing: 0.933
EA(F), frozen-core CCSD(T): 3.226 eV
IP-EA with CCSD(T) EA: 2.115 eV
crossing estimate, CCSD(T) EA: 12.864 bohr = 6.807 angstrom
same estimate with EA larger by 0.1 eV: 13.502 bohr
CASSCF |H_ab| at CCSD(T)-EA estimate: 0.03184 eV
done: every assertion held
```
